# Why reflectionless contacts leave a transmission-line intercept that is not interface resistivity: a program that tests the result

```python
"""
Result under test: a channel with reflectionless contacts has the resistance
    r(L) = r_B (1 + L/lam)            (resistance times width, ohm m)
so a transmission-line fit has the intercept r_B although no barrier exists.
The usual conversion rho_app = (intercept/2)^2 / slope then obeys
    rho_app = rho_c + r_B lam / 4
where rho_c is the true interface resistivity of a long side contact.
Symbols: r_B ballistic resistance times width, lam backscattering length,
mfp mean free path, esc escape length into the metal, L gap between contacts.
Potentials are in units of the applied voltage; SI units unless labelled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import dblquad, trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

e, h, hbar, m0, kB = sc.e, sc.h, sc.hbar, sc.m_e, sc.k


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- example inputs: rough InGaAs quantum-well channel ----------
density = 2e16            # m^-2
mobility = 1.0            # m^2/Vs
mass = 0.045 * m0
temperature = 300.0
gaps = np.array([100, 200, 400, 800, 1600]) * 1e-9
rho_true = 1e-12          # ohm m^2
short_contact = 60e-9
width = 10e-6
bias = 0.010

kF = np.sqrt(2 * np.pi * density)
EF = (hbar * kF)**2 / (2 * mass)
r_B = h / (2 * e**2) * np.pi / kF
mfp = hbar * kF * mobility / e
lam = np.pi / 2 * mfp
R_sheet = 1 / (e * density * mobility)

# ---------- ballistic resistance from the injected k-space current ----------
small_V = 1e-4 * EF / e
k_high = np.sqrt(2 * mass * (EF + e * small_V)) / hbar
# dimensionless radius q = k/kF keeps the quadrature well scaled
area_integral = dblquad(lambda q, angle: q**2 * np.cos(angle),
                        -np.pi / 2, np.pi / 2, 1.0, k_high / kF,
                        epsabs=1e-13, epsrel=1e-10)[0]
injected_J = e * 2 / (2 * np.pi)**2 * hbar / mass * kF**3 * area_integral
r_B_kspace = small_V / injected_J
assert close(r_B_kspace, r_B, 1e-4)   # finite voltage step


# ---------- complete two-flux device: metal / channel / metal ----------
def two_flux_device(gap, contact_length, back_length, escape, cells=600):
    """Solve both fluxes on a grid; the far ends of the channel are closed."""
    gap_cells = 20
    steps = np.r_[np.full(cells, contact_length / cells),
                  np.full(gap_cells, gap / gap_cells),
                  np.full(cells, contact_length / cells)]
    leak = np.r_[np.full(cells, 1 / escape), np.zeros(gap_cells),
                 np.full(cells, 1 / escape)]
    metal = np.r_[np.ones(cells), np.zeros(gap_cells + cells)]
    count = len(steps)
    rows, cols, vals = [], [], []
    rhs = np.zeros(2 * count + 2)

    def put(row, col, value):
        rows.append(row)
        cols.append(col)
        vals.append(value)

    for i in range(count):
        b = steps[i] / back_length / 2
        g = steps[i] * leak[i] / 2
        for node, sign in ((i, -1.0), (i + 1, 1.0)):
            put(2 * i, 2 * node, sign + b + g)
            put(2 * i, 2 * node + 1, -b)
            put(2 * i + 1, 2 * node, b)
            put(2 * i + 1, 2 * node + 1, sign - b - g)
        rhs[2 * i] = 2 * g * metal[i]
        rhs[2 * i + 1] = -2 * g * metal[i]
    for row, node in ((2 * count, 0), (2 * count + 1, count)):
        put(row, 2 * node, 1.0)
        put(row, 2 * node + 1, -1.0)
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    u = spsolve(matrix, rhs).reshape(-1, 2)
    current = u[:, 0] - u[:, 1]
    mean = u.mean(axis=1)
    j = current[cells + gap_cells // 2]
    # vertical resistivity measured in the last cell below the left metal
    loss = (current[cells] - current[cells - 1]) / steps[0]
    local_drop = 1 - (mean[cells] + mean[cells - 1]) / 2
    right = cells + gap_cells
    return dict(r=1 / j, edge=(1 - mean[cells]) / j,
                drop=1 - mean[cells], rho=local_drop / loss,
                reflection=u[right, 1] / u[right, 0])


def convert(lengths, resistances):
    slope, intercept = np.polyfit(lengths, resistances, 1)
    return slope, intercept, (intercept / 2)**2 / slope


def fit_device(back_length, escape):
    kappa_here = np.sqrt(1 + 2 * escape / back_length) / escape
    runs = [two_flux_device(L, 15 / kappa_here, back_length, escape)
            for L in gaps]
    return runs, convert(gaps, r_B * np.array([run['r'] for run in runs]))


# nearly perfect contacts
ideal_runs, (ideal_slope, ideal_intercept, ideal_rho) = fit_device(
    lam, 1e-4 * lam)
assert close(ideal_slope, R_sheet, 5e-4)
assert close(ideal_intercept, r_B, 5e-4)
assert close(ideal_rho, r_B * lam / 4, 1e-3)
assert abs(ideal_runs[0]['reflection']) < 1e-3
assert close(ideal_runs[0]['edge'], 0.5, 5e-4)
for L, run in zip(gaps, ideal_runs):
    assert close(run['r'], 1 + L / lam, 5e-4)

# same contact, different channel mobility
mobility_factors = (0.5, 1.0, 2.0)
mobility_rhos = [fit_device(factor * lam, 1e-4 * lam)[1][2]
                 for factor in mobility_factors]
assert close(mobility_rhos[2] / mobility_rhos[0], 4.0, 2e-3)

# contacts with a true interface resistivity
esc = 2 * rho_true / r_B
kappa = np.sqrt(1 + 2 * esc / lam) / esc
real_runs, (real_slope, real_intercept, real_rho) = fit_device(lam, esc)
assert close(r_B * real_runs[0]['rho'], rho_true, 1e-3)
assert close(real_intercept, r_B * np.sqrt(1 + 2 * esc / lam), 5e-4)
assert close(real_rho, rho_true + r_B * lam / 4, 1e-3)
reflection_formula = (kappa * esc - 1) / (kappa * esc + 1)
assert close(real_runs[0]['reflection'], reflection_formula, 1e-2)

# contact shortening separates true entry length from apparent one
short_run = two_flux_device(gaps[0], short_contact, lam, esc)
short_ratio = short_run['edge'] / real_runs[0]['edge']
apparent_LT = real_intercept / 2 / real_slope
conventional_ratio = 1 / np.tanh(short_contact / apparent_LT)
assert close(short_ratio, 1 / np.tanh(kappa * short_contact), 1e-3)
assert short_ratio < 1.02 and conventional_ratio > 3


# ---------- angle-resolved Boltzmann transport, isotropic scattering ----------
def angular_resistance(gap, escape=None, angles=32):
    """r/r_B; gap and escape path are in units of the mean free path."""
    points, weights = np.polynomial.legendre.leggauss(angles)
    cosine = np.cos((points + 1) * np.pi / 4)
    mu = np.r_[cosine, -cosine]
    wt = np.r_[weights, weights] / 4
    size = 2 * angles
    scatter = (np.outer(np.ones(size), wt) - np.eye(size)) / mu[:, None]
    reflect = np.zeros((angles, angles))
    if escape is not None:
        val, vec = np.linalg.eig(scatter - np.diag(1 / (mu * escape)))
        decaying = vec[:, val.real < 0].real
        assert decaying.shape[1] == angles
        reflect = np.linalg.solve(decaying[:angles].T,
                                  decaying[angles:].T).T
    val, vec = np.linalg.eig(scatter)
    keep = np.argsort(abs(val))[2:]     # uniform and linear parts added below
    val, vec = val[keep].real, vec[:, keep].real
    origin = np.where(val > 0, gap, 0.0)

    def basis(x):
        return np.column_stack([np.ones(size), x - mu,
                                vec * np.exp(val * (x - origin))])

    left, right = basis(0.0), basis(gap)
    system = np.vstack([left[:angles] - reflect @ left[angles:],
                        right[angles:] - reflect @ right[:angles]])
    source = np.r_[1 - reflect.sum(axis=1), np.zeros(angles)]
    f = left @ np.linalg.solve(system, source)
    injected = np.sum(wt[:angles] * cosine)
    return injected / np.sum(wt * mu * f)


far = np.array([20.0, 40.0])
far_r = np.array([angular_resistance(L) for L in far])
far_slope = (far_r[1] - far_r[0]) / (far[1] - far[0])
far_intercept = far_r[0] - far_slope * far[0]
assert close(r_B * far_slope / mfp, R_sheet, 1e-3)
assert 1.0 < far_intercept < 1.1
assert close(angular_resistance(1e-3), 1.0, 1e-2)
assert close(angular_resistance(1.0, angles=20),
             angular_resistance(1.0, angles=40), 1e-3)

angular_r = r_B * np.array([angular_resistance(L / mfp) for L in gaps])
_, angular_intercept, angular_rho = convert(gaps, angular_r)
escape_path = np.pi / 2 * esc / mfp
angular_real_r = r_B * np.array(
    [angular_resistance(L / mfp, escape_path) for L in gaps])
angular_real_slope, _, angular_real_rho = convert(gaps, angular_real_r)
corrected_rho = angular_real_rho - (r_B / 2)**2 / angular_real_slope
assert angular_real_rho > angular_rho

# ---------- subband spacing of a finite well ----------
well_width, barrier = 10e-9, 0.5 * e
barrier_mass = 0.075 * m0


def well_condition(phase, odd):
    k = 2 * phase / well_width
    energy = (hbar * k)**2 / (2 * mass)
    decay = np.sqrt(2 * barrier_mass * (barrier - energy)) / hbar
    if odd:
        return k * np.cos(phase) / mass + decay * np.sin(phase) / barrier_mass
    return k * np.sin(phase) / mass - decay * np.cos(phase) / barrier_mass


phases = [brentq(well_condition, 1e-6, np.pi / 2, args=(False,)),
          brentq(well_condition, np.pi / 2, np.pi, args=(True,))]
levels = [(hbar * 2 * p / well_width)**2 / (2 * mass) for p in phases]
spacing = levels[1] - levels[0]

# ---------- thermal spread, nonparabolicity and second subband ----------
kT = kB * temperature
energy_grid = np.linspace(0, 1.0 * e, 40001)


def thermal_channel(edges, alpha):
    """Return chemical potential, zero-gap r, long-gap intercept and shares."""
    above = [np.clip(energy_grid - edge, 0, None) for edge in edges]
    waves = [np.sqrt(2 * mass * E * (1 + alpha * E)) / hbar for E in above]
    paths = [np.pi / 2 * (hbar * k / (mass * (1 + 2 * alpha * E)))
             * mobility * mass / e for k, E in zip(waves, above)]

    def average(values, potential):
        window = 1 / (4 * kT * np.cosh((energy_grid - potential)
                                       / (2 * kT))**2)
        return trapezoid(values * window, energy_grid)

    def filled(potential):
        return sum(average(k**2 / (2 * np.pi), potential) for k in waves)

    # search in eV: the root finder's absolute tolerance suits numbers near 1
    potential = e * brentq(lambda p: filled(p * e) / density - 1, 0.01, 0.3)
    assert close(filled(potential), density, 1e-8)
    quantum = 2 * e**2 / h

    def resistance(L):
        total = sum(average(k / np.pi * p / (p + L + 1e-30), potential)
                    for k, p in zip(waves, paths))
        return 1 / (quantum * total)

    first = sum(average(k / np.pi * p, potential)
                for k, p in zip(waves, paths))
    second = sum(average(k / np.pi * p**2, potential)
                 for k, p in zip(waves, paths))
    intercept = second / first**2 / quantum
    far_gap = 1000 * lam
    extrapolated = 2 * resistance(far_gap) - resistance(2 * far_gap)
    assert close(extrapolated, intercept, 5e-3)   # remainder of order lam/L
    upper = average(waves[-1]**2 / (2 * np.pi), potential) / density
    assert intercept >= resistance(0.0)
    return potential, resistance(0.0), intercept, upper


simple = thermal_channel([0.0], 0.0)
closed_potential = kT * np.log(np.expm1(
    density * np.pi * hbar**2 / (mass * kT)))
assert close(simple[0], closed_potential, 1e-4)
nonparabolicity = 1.2 / e
full = thermal_channel([0.0, spacing], nonparabolicity)

# wave reflection at the onset of absorption, normal incidence
k_absorbing = kF + 1j / (2 * esc)
wave_reflection = abs((kF - k_absorbing) / (kF + k_absorbing))**2

# ---------- printed numbers ----------
to_um, to_cm2 = 1e6, 1e4
print(f"Sheet density: {density*1e-4:.2e} cm^-2")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs; mass: {mass/m0:.3f} m0")
print(f"Temperature: {temperature:.0f} K; kT: {kT/e:.4f} eV")
print(f"Fermi wavenumber: {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy: {EF/e:.4f} eV")
print(f"Resistance quantum h/2e^2: {h/(2*e**2):.1f} ohm")
print(f"Modes in {width*1e6:.0f} um width: {int(kF*width/np.pi)}")
print(f"Ballistic r_B: {r_B*to_um:.2f} ohm um")
print(f"r_B from k-space current: {r_B_kspace*to_um:.2f} ohm um")
print(f"Mean free path: {mfp*1e9:.1f} nm")
print(f"Backscattering length lam: {lam*1e9:.1f} nm")
print(f"Drude sheet resistance: {R_sheet:.2f} ohm/square")
print("Gap nm | two-flux r | angular r (ohm um), ideal contacts")
for L, run, r_angle in zip(gaps, ideal_runs, angular_r):
    print(f"{L*1e9:.0f} | {r_B*run['r']*to_um:.2f} | {r_angle*to_um:.2f}")
print(f"Ideal contacts, fitted slope: {ideal_slope:.2f} ohm/square")
print(f"Ideal contacts, intercept: {ideal_intercept*to_um:.2f} ohm um")
print(f"Ideal contacts, false resistivity: {ideal_rho*to_cm2:.3e} ohm cm2")
print(f"Ideal apparent transfer length: "
      f"{ideal_intercept/2/ideal_slope*1e9:.1f} nm")
print(f"Voltage share per ideal contact, 100 nm gap: "
      f"{ideal_runs[0]['drop']:.4f}")
for factor, value in zip(mobility_factors, mobility_rhos):
    print(f"False resistivity at {factor*mobility*1e4:.0f} cm2/Vs: "
          f"{value*to_cm2:.3e} ohm cm2")
print(f"True resistivity of real contact: {rho_true*to_cm2:.2e} ohm cm2")
print(f"Escape length: {esc*1e9:.2f} nm; entry length: {1e9/kappa:.2f} nm")
print(f"Real contact flux reflection: {real_runs[0]['reflection']:.4f}")
print(f"Real contact, intercept: {real_intercept*to_um:.2f} ohm um")
print(f"Real contact, apparent resistivity: {real_rho*to_cm2:.3e} ohm cm2")
print(f"Real apparent transfer length: {apparent_LT*1e9:.1f} nm")
print(f"Short contact length: {short_contact*1e9:.0f} nm")
print(f"Short/long contact resistance, computed: {short_ratio:.4f}")
print(f"Short/long ratio, conventional reading: {conventional_ratio:.3f}")
print(f"Angular long-gap intercept / r_B: {far_intercept:.4f}")
print(f"Angular fitted intercept / r_B: {angular_intercept/r_B:.4f}")
print(f"Angular false resistivity, ideal: {angular_rho*to_cm2:.3e} ohm cm2")
print(f"Angular apparent resistivity, real: "
      f"{angular_real_rho*to_cm2:.3e} ohm cm2")
print(f"Angular real, after r_B subtraction: "
      f"{corrected_rho*to_cm2:.3e} ohm cm2")
print(f"300 K parabolic, zero-gap r / r_B: {simple[1]/r_B:.4f}")
print(f"300 K parabolic, long-gap intercept / r_B: {simple[2]/r_B:.4f}")
print(f"Well width: {well_width*1e9:.0f} nm; barrier: {barrier/e:.2f} eV; "
      f"barrier mass: {barrier_mass/m0:.3f} m0")
print(f"Subband spacing: {spacing/e:.4f} eV; "
      f"nonparabolicity: {nonparabolicity*e:.2f} eV^-1")
print(f"Second-subband electron share: {full[3]:.4f}")
print(f"300 K two-subband, zero-gap r / r_B: {full[1]/r_B:.4f}")
print(f"300 K two-subband, long-gap intercept / r_B: {full[2]/r_B:.4f}")
print(f"Wave reflection at contact edge: {wave_reflection:.5f}")
print(f"Mean field at {bias*1e3:.0f} mV over 100 nm: "
      f"{bias/gaps[0]*1e-8:.4f} MV/cm")
print("success")
```

Running it gives:

```
Sheet density: 2.00e+12 cm^-2
Mobility: 10000 cm2/Vs; mass: 0.045 m0
Temperature: 300 K; kT: 0.0259 eV
Fermi wavenumber: 0.3545 nm^-1
Fermi energy: 0.1064 eV
Resistance quantum h/2e^2: 12906.4 ohm
Modes in 10 um width: 1128
Ballistic r_B: 114.38 ohm um
r_B from k-space current: 114.38 ohm um
Mean free path: 233.3 nm
Backscattering length lam: 366.5 nm
Drude sheet resistance: 312.08 ohm/square
Gap nm | two-flux r | angular r (ohm um), ideal contacts
100 | 145.60 | 148.62
200 | 176.81 | 180.76
400 | 239.22 | 243.78
800 | 364.05 | 368.81
1600 | 613.71 | 618.49
Ideal contacts, fitted slope: 312.08 ohm/square
Ideal contacts, intercept: 114.39 ohm um
Ideal contacts, false resistivity: 1.048e-07 ohm cm2
Ideal apparent transfer length: 183.3 nm
Voltage share per ideal contact, 100 nm gap: 0.3928
False resistivity at 5000 cm2/Vs: 5.242e-08 ohm cm2
False resistivity at 10000 cm2/Vs: 1.048e-07 ohm cm2
False resistivity at 20000 cm2/Vs: 2.096e-07 ohm cm2
True resistivity of real contact: 1.00e-08 ohm cm2
Escape length: 17.49 nm; entry length: 16.71 nm
Real contact flux reflection: 0.0228
Real contact, intercept: 119.71 ohm um
Real contact, apparent resistivity: 1.148e-07 ohm cm2
Real apparent transfer length: 191.8 nm
Short contact length: 60 nm
Short/long contact resistance, computed: 1.0015
Short/long ratio, conventional reading: 3.300
Angular long-gap intercept / r_B: 1.0419
Angular fitted intercept / r_B: 1.0322
Angular false resistivity, ideal: 1.113e-07 ohm cm2
Angular apparent resistivity, real: 1.218e-07 ohm cm2
Angular real, after r_B subtraction: 1.723e-08 ohm cm2
300 K parabolic, zero-gap r / r_B: 1.0329
300 K parabolic, long-gap intercept / r_B: 1.0715
Well width: 10 nm; barrier: 0.50 eV; barrier mass: 0.075 m0
Subband spacing: 0.1410 eV; nonparabolicity: 1.20 eV^-1
Second-subband electron share: 0.0334
300 K two-subband, zero-gap r / r_B: 1.0094
300 K two-subband, long-gap intercept / r_B: 1.0455
Wave reflection at contact edge: 0.00162
Mean field at 10 mV over 100 nm: 0.0010 MV/cm
success
```
